# Counting the Vibrational States of Silane with the Beyer-Swinehart Recursion: test program

```python
"""Beyer-Swinehart counting of the harmonic vibrational states of silane.

Result under test: for oscillators whose quanta are integers R_j (in grains),
the in-place upward recursion T[i] += T[i - R_j], started from (1,0,0,...),
leaves in T[i] the exact number of states at energy i grains; started from
(1,1,1,...), it leaves the sum of states W.  From these follow the density
rho(E) over a window and the rate k(E) = sigma * W_ts(E - E0) / (h * rho(E)).

Symbols: grain = grid step (eV); E = energy above the zero-point level (eV);
E0 = barrier between zero-point levels; ts = transition state; sigma = path
degeneracy; omega = collision frequency; Q = vibrational partition function.
Silane frequencies: RHF/6-31G(d) times a round 0.9.  The transition state is
a model with round parameters.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import comb
from pyscf import gto, scf, hessian

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
AMU = const.atomic_mass / const.m_e                           # electron masses
H_EVS = const.h / const.e                                     # eV s
KB = const.k / const.e                                        # eV/K


# ---------- silane at the RHF/6-31G(d) level ----------
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
directions = directions / np.sqrt(3.0)


def silane(bond):
    atoms = [("Si", (0.0, 0.0, 0.0))]
    atoms += [("H", tuple(bond * d)) for d in directions]
    mol = gto.M(atom=atoms, basis="6-31g*", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mol, mf


def breathing_slope(bond):
    """dE/dr in hartree/bohr when all four bonds stretch together."""
    _, mf = silane(bond)
    gradient = mf.nuc_grad_method().kernel()
    return float(np.sum(gradient[1:] * directions))


bond = brentq(breathing_slope, 1.40, 1.56, xtol=1e-6)
mol, mf = silane(bond)
hess = hessian.RHF(mf).kernel().transpose(0, 2, 1, 3).reshape(15, 15)
masses = np.array(mol.atom_mass_list(isotope_avg=True)) * AMU
root_mass = np.sqrt(np.repeat(masses, 3))
eigenvalues = np.linalg.eigvalsh((hess + hess.T) / 2
                                 / np.outer(root_mass, root_mass))
assert np.max(np.abs(eigenvalues[:6])) < 1e-2 * eigenvalues[6]
raw = np.sqrt(eigenvalues[6:]) * HARTREE

# the breathing frequency again, from a finite difference of the slope
step = 0.005
curvature = (breathing_slope(bond + step) - breathing_slope(bond - step)) \
    / (2 * step / BOHR)
breathing = np.sqrt(curvature / (4 * masses[1])) * HARTREE

groups = []
for value in raw:
    if groups and value - groups[-1][-1] < 3e-5:
        groups[-1].append(value)
    else:
        groups.append([value])
degeneracy = [len(g) for g in groups]
assert sorted(degeneracy) == [1, 2, 3, 3]
raw_levels = np.array([np.mean(g) for g in groups])
single = raw_levels[degeneracy.index(1)]
assert abs(single / breathing - 1) < 2e-3

SCALE = 0.9
levels = SCALE * raw_levels
freqs = np.repeat(levels, degeneracy)


# ---------- the recursion ----------
def beyer_swinehart(quanta, top, cumulative=False):
    table = [1] * (top + 1) if cumulative else [1] + [0] * top
    for q in quanta:
        for i in range(q, top + 1):
            table[i] += table[i - q]
    return np.array(table, dtype=np.int64)


def to_grid(energies, grain):
    return [int(round(e / grain)) for e in energies]


GRAIN, WINDOW, E_TOP = 1e-4, 0.1, 6.0
half = int(round(WINDOW / 2 / GRAIN))
top = int(round(E_TOP / GRAIN)) + half
quanta = to_grid(freqs, GRAIN)
counts = beyer_swinehart(quanta, top)
sums = np.cumsum(counts)
assert np.array_equal(sums, beyer_swinehart(quanta, top, cumulative=True))

# explicit enumeration of all nine quantum numbers up to 1.2 eV
low_top = int(round(1.2 / GRAIN))
states = [0]
for q in quanta:
    states = [e + n * q for e in states for n in range((low_top - e) // q + 1)]
assert np.array_equal(np.bincount(states, minlength=low_top + 1),
                      counts[:low_top + 1])

# a downward pass allows at most one quantum in each oscillator
down = np.zeros(top + 1, dtype=np.int64)
down[0] = 1
for q in quanta:
    for i in range(top, q - 1, -1):
        down[i] += down[i - q]
subset = [sum(q for q, n in zip(quanta, occ) if n)
          for occ in itertools.product((0, 1), repeat=len(quanta))]
assert np.array_equal(np.bincount(subset, minlength=top + 1), down)


def add_ladder(old, quantum, anharmonic):
    """Direct convolution with levels n*quantum - anharmonic*n*(n-1)."""
    new = np.zeros_like(old)
    level, n = 0, 0
    while level < len(old):
        new[level:] += old[:len(old) - level]
        gap = quantum - 2 * anharmonic * n
        if gap <= 0:
            break
        level, n = level + gap, n + 1
    return new


bends = [q for q in quanta if q * GRAIN < 0.2]
stretches = [q for q in quanta if q * GRAIN >= 0.2]
assert len(bends) == 5 and len(stretches) == 4
CHI = 0.004
harmonic = beyer_swinehart(bends, top)
morse = harmonic.copy()
for q in stretches:
    harmonic = add_ladder(harmonic, q, 0)
    morse = add_ladder(morse, q, int(round(CHI / GRAIN)))
assert np.array_equal(harmonic, counts)


# ---------- rounding to the grid ----------
def true_sum(energy):
    """Sum of states from the unrounded levels and their degeneracies."""
    total, weight = np.zeros(1), np.ones(1)
    for eps, d in zip(levels, degeneracy):
        n = np.arange(int(energy / eps) + 1)
        total = (total[:, None] + n * eps).ravel()
        weight = (weight[:, None] * comb(n + d - 1, d - 1)).ravel()
        keep = total <= energy
        total, weight = total[keep], weight[keep]
    return weight.sum()


E_REF = 3.0
ref = int(round(E_REF / GRAIN))
w_true = true_sum(E_REF)
rounding = []
for grain in (1e-2, 1e-3, 1e-4):
    q_grid = to_grid(freqs, grain)
    eta = max(abs(q * grain / e - 1) for q, e in zip(q_grid, freqs))
    table = beyer_swinehart(q_grid, int(E_REF * (1 + eta) / grain) + 1, True)
    lower = table[int(E_REF * (1 - eta) / grain)]
    upper = table[int(E_REF * (1 + eta) / grain)]
    assert lower <= w_true <= upper
    rounding.append((grain, eta, table[int(round(E_REF / grain))]))
assert abs(rounding[-1][2] / w_true - 1) < 0.02


# ---------- density of states ----------
def density(cumulative):
    """rho[i] in 1/eV over the window; zero where the window does not fit."""
    rho = np.zeros(len(cumulative))
    rho[half:-half] = (cumulative[2 * half:] - cumulative[:-2 * half]) \
        / (2 * half * GRAIN)
    return rho


rho = density(sums)
beta = brentq(lambda b: np.sum(freqs / np.expm1(b * freqs)) - E_REF, 0.1, 50)
variance = np.sum(freqs**2 * np.exp(beta * freqs) / np.expm1(beta * freqs)**2)
rho_saddle = np.exp(beta * E_REF) / np.prod(-np.expm1(-beta * freqs)) \
    / np.sqrt(2 * np.pi * variance)
assert abs(rho[ref] / rho_saddle - 1) < 0.06
in_window = counts[ref - half + 1:ref + half + 1]


# ---------- microcanonical rate with a model transition state ----------
BARRIER, SIGMA = 2.5, 12
TS_FREQS = [0.27, 0.27, 0.25, 0.20, 0.14, 0.12, 0.11, 0.10]
start = int(round(BARRIER / GRAIN))
last = top - half
ts_quanta = to_grid(TS_FREQS, GRAIN)
ts_sums = beyer_swinehart(ts_quanta, last - start, cumulative=True)
rate = np.zeros(last + 1)
rate[start:] = SIGMA * ts_sums / (H_EVS * rho[start:last + 1])


# ---------- thermal rates ----------
def partition(q_list, temp):
    return np.prod(1 / -np.expm1(-np.array(q_list) * GRAIN / (KB * temp)))


def population(temp):
    boltz = np.exp(-np.arange(last + 1) * GRAIN / (KB * temp))
    return counts[:last + 1] * boltz / partition(quanta, temp)


TEMP, DIAMETER = 900.0, 4.0
pop = population(TEMP)
assert abs(pop.sum() - 1) < 1e-10
boltz_ts = np.exp(-np.arange(len(ts_sums)) * GRAIN / (KB * TEMP))
q_ts = partition(ts_quanta, TEMP)
laplace = np.sum(ts_sums * boltz_ts) * -np.expm1(-GRAIN / (KB * TEMP))
assert abs(laplace / q_ts - 1) < 1e-9
k_inf = SIGMA * KB * TEMP / H_EVS * q_ts / partition(quanta, TEMP) \
    * np.exp(-BARRIER / (KB * TEMP))
k_inf_window = np.sum(pop * rate)
assert abs(k_inf_window / k_inf - 1) < 0.1


def collisions(torr, temp):
    number = torr * const.torr / (const.k * temp)
    reduced = masses.sum() * const.m_e / 2
    speed = np.sqrt(8 * const.k * temp / (np.pi * reduced))
    return number * np.pi * (DIAMETER * 1e-10)**2 * speed


def falloff(fraction, k_micro, omega):
    return np.sum(fraction * omega * k_micro / (omega + k_micro))


# mean lifetime from the linear strong-collision equations, 25 meV blocks, 1200 K
block = 250
size = (last + 1) // block
coarse_pop = population(1200.0)[:size * block].reshape(size, block).sum(axis=1)
coarse_pop /= coarse_pop.sum()
coarse_rate = rate[:size * block].reshape(size, block).mean(axis=1)
omega_test = collisions(760.0, 1200.0)
matrix = np.diag(omega_test + coarse_rate) \
    - omega_test * np.outer(coarse_pop, np.ones(size))
lifetime = np.linalg.solve(matrix, coarse_pop).sum()
formula = falloff(coarse_pop, coarse_rate, omega_test)
assert abs(lifetime * formula - 1) < 1e-3

# ---------- sizes of neglected effects ----------
rho_morse = density(np.cumsum(morse))[ref]
raw_quanta = to_grid(np.repeat(raw_levels, degeneracy), GRAIN)
rho_raw = density(beyer_swinehart(raw_quanta, top, cumulative=True))[ref]
BARRIER_FREQ = 0.15
wigner = 1 + (BARRIER_FREQ / (KB * TEMP))**2 / 24

# ---------- printed numbers ----------
print("Small example, quanta 2 and 3 grains, energies 0 to 8 grains")
print(" after quantum 2:", beyer_swinehart([2], 8).tolist())
print(" after quantum 3:", beyer_swinehart([2, 3], 8).tolist())
print(" sums of states :", beyer_swinehart([2, 3], 8, True).tolist())
print(f"Si-H bond, RHF/6-31G(d): {bond:.4f} angstrom")
print(f"Breathing quantum by finite difference: {breathing:.5f} eV")
print(f"Frequency scale factor: {SCALE}")
for r, e, d in zip(raw_levels, levels, degeneracy):
    print(f" quantum raw {r:.5f} eV, scaled {e:.5f} eV, "
          f"grains {int(round(e / GRAIN))}, degeneracy {d}")
print(f"Main grain {GRAIN:.4f} eV, density window {WINDOW} eV")
print(f"States enumerated one by one up to 1.2 eV: {len(states)}")
print(f"W(3 eV) from unrounded levels: {w_true:.0f}")
for grain, eta, w_grid in rounding:
    print(f" grain {grain:.4f} eV: eta {100 * eta:.3f} %, W {w_grid}, "
          f"error {100 * (w_grid / w_true - 1):+.2f} %")
print(f"Additions up to 3 eV: {sum(ref - q + 1 for q in quanta)}")
print(f"Grains in window at 3 eV: {len(in_window)}, "
      f"empty: {int(np.sum(in_window == 0))}")
print(f"Largest count in one grain there: {in_window.max()}")
print(f"rho(3 eV), recursion   : {rho[ref]:.4e} per eV")
print(f"rho(3 eV), saddle point: {rho_saddle:.4e} per eV")
print(f"Model barrier {BARRIER} eV, path degeneracy {SIGMA}")
print("Model transition-state quanta (eV):", TS_FREQS)
for energy in (2.5, 2.75, 3.0, 3.5, 4.0):
    i = int(round(energy / GRAIN))
    print(f" E {energy:.2f} eV: rho {rho[i]:.3e} per eV, "
          f"W_ts {ts_sums[i - start]}, k {rate[i]:.3e} per s")
print(f"Temperature {TEMP:.0f} K, kT {KB * TEMP:.5f} eV")
print(f"Q silane {partition(quanta, TEMP):.4f}, Q_ts {q_ts:.4f}")
print(f"k_inf, closed formula     : {k_inf:.4e} per s")
print(f"k_inf, average of k(E)    : {k_inf_window:.4e} per s")
print(f"Collision diameter (rough): {DIAMETER} angstrom")
for torr in (1.0, 760.0):
    omega = collisions(torr, TEMP)
    k_uni = falloff(pop, rate, omega)
    print(f" {torr:.0f} Torr: omega {omega:.3e} per s, "
          f"k_uni {k_uni:.3e} per s, k_uni/k_inf {k_uni / k_inf_window:.4f}")
print(f"Lifetime test, 1200 K, 760 Torr: solved {1 / lifetime:.5e} per s, "
      f"formula {formula:.5e} per s")
print("Neglected effects")
print(f" Morse stretches (chi {CHI} eV): rho(3 eV) times "
      f"{rho_morse / rho[ref]:.3f}")
print(f" unscaled frequencies: rho(3 eV) times {rho_raw / rho[ref]:.3f}")
print(f" barrier lower by 0.1 eV: k_inf times {np.exp(0.1 / (KB * TEMP)):.2f}")
print(f" Wigner tunnelling (barrier quantum {BARRIER_FREQ} eV): "
      f"k_inf times {wigner:.3f}")
print(f" moments of inertia up 20 %: k_inf times {1.2**1.5:.3f}")
print("success")
```

It prints:

```
Small example, quanta 2 and 3 grains, energies 0 to 8 grains
 after quantum 2: [1, 0, 1, 0, 1, 0, 1, 0, 1]
 after quantum 3: [1, 0, 1, 1, 1, 1, 2, 1, 2]
 sums of states : [1, 1, 2, 3, 4, 5, 7, 8, 10]
Si-H bond, RHF/6-31G(d): 1.4752 angstrom
Breathing quantum by finite difference: 0.29635 eV
Frequency scale factor: 0.9
 quantum raw 0.12597 eV, scaled 0.11338 eV, grains 1134, degeneracy 3
 quantum raw 0.13036 eV, scaled 0.11733 eV, grains 1173, degeneracy 2
 quantum raw 0.29533 eV, scaled 0.26580 eV, grains 2658, degeneracy 3
 quantum raw 0.29634 eV, scaled 0.26671 eV, grains 2667, degeneracy 1
Main grain 0.0001 eV, density window 0.1 eV
States enumerated one by one up to 1.2 eV: 11869
W(3 eV) from unrounded levels: 4402805
 grain 0.0100 eV: eta 2.978 %, W 4454320, error +1.17 %
 grain 0.0010 eV: eta 0.332 %, W 4456272, error +1.21 %
 grain 0.0001 eV: eta 0.023 %, W 4402871, error +0.00 %
Additions up to 3 eV: 253620
Grains in window at 3 eV: 1000, empty: 687
Largest count in one grain there: 11330
rho(3 eV), recursion   : 1.0713e+07 per eV
rho(3 eV), saddle point: 1.0685e+07 per eV
Model barrier 2.5 eV, path degeneracy 12
Model transition-state quanta (eV): [0.27, 0.27, 0.25, 0.2, 0.14, 0.12, 0.11, 0.1]
 E 2.50 eV: rho 3.355e+06 per eV, W_ts 1, k 8.647e+08 per s
 E 2.75 eV: rho 6.107e+06 per eV, W_ts 15, k 7.127e+09 per s
 E 3.00 eV: rho 1.071e+07 per eV, W_ts 120, k 3.250e+10 per s
 E 3.50 eV: rho 2.909e+07 per eV, W_ts 2355, k 2.349e+11 per s
 E 4.00 eV: rho 6.938e+07 per eV, W_ts 19794, k 8.278e+11 per s
Temperature 900 K, kT 0.07756 eV
Q silane 4.1388, Q_ts 3.3215
k_inf, closed formula     : 1.8085e+00 per s
k_inf, average of k(E)    : 1.8140e+00 per s
Collision diameter (rough): 4.0 angstrom
 1 Torr: omega 5.875e+06 per s, k_uni 4.605e-03 per s, k_uni/k_inf 0.0025
 760 Torr: omega 4.465e+09 per s, k_uni 8.794e-01 per s, k_uni/k_inf 0.4848
Lifetime test, 1200 K, 760 Torr: solved 1.93135e+03 per s, formula 1.93135e+03 per s
Neglected effects
 Morse stretches (chi 0.004 eV): rho(3 eV) times 1.100
 unscaled frequencies: rho(3 eV) times 0.476
 barrier lower by 0.1 eV: k_inf times 3.63
 Wigner tunnelling (barrier quantum 0.15 eV): k_inf times 1.156
 moments of inertia up 20 %: k_inf times 1.315
success
```
